\section*{Response of a flash-heated half-cycle to a change of conditions}

A GaN film grows on sapphire by atomic layer deposition, and a laser pulse drives one half-cycle. How does the reacted fraction respond to a change of flux, pulse length, base temperature, activation energy or substrate?

\subsection*{Model and equivalent time}

The substrate is semi-infinite and initially at $T_0$, with constant conductivity $\kappa$ and volumetric heat capacity $C$. A uniform flux $q$ is absorbed at the surface for $0<t<t_p$. The film's heat capacity and thermal resistance, surface losses and reaction heat are omitted. With $s=t/t_p$, the heat equation gives the surface temperature $T=T_0+\Delta T\,\theta(s)$, where
\begin{equation}\label{eq:temp}
\Delta T=2q\sqrt{\frac{t_p}{\pi\kappa C}},\qquad
\theta=\begin{cases}\sqrt{s}, & s\le 1,\\ \sqrt{s}-\sqrt{s-1}, & s>1.\end{cases}
\end{equation}
The peak is $T_p=T_0+\Delta T$.

The reaction is first order in the unreacted sites, with rate constant $k=A\,e^{-E/RT}$, constant prefactor $A$, molar activation energy $E$ and gas constant $R$. It runs from $t=0$ until the reactant is removed at $t_w>t_p$. The reacted fraction is
\begin{equation}\label{eq:gamma}
X=1-e^{-\Gamma},\qquad \Gamma=\int_0^{t_w}k\,dt\equiv k(T_p)\,t_{\mathrm{eff}},
\end{equation}
which defines the equivalent isothermal time $t_{\mathrm{eff}}$. We take the growth per cycle to be $X$ times its saturated value.

Introduce
\begin{equation}
b=\frac{E\,\Delta T}{RT_p^2},\qquad r=\frac{\Delta T}{T_p},\qquad y=\frac{1-\theta}{1-r(1-\theta)},
\end{equation}
so that $k(T)/k(T_p)=e^{-by}$. During heating $s=\theta^2$ and $ds=2\theta\,d\theta$. During cooling $s=(\theta+1/\theta)^2/4$ and $|ds|=\tfrac12(\theta^{-3}-\theta)\,|d\theta|$. Since $1-\theta=y/(1+ry)$, the two branches together contribute, near the peak,
\begin{equation}
|ds|=\frac{3\theta+\theta^{-3}}{2(1+ry)^2}\,dy=\left[2-4ry+(3+6r^2)y^2+\dots\right]dy .
\end{equation}
For $b\to\infty$ at fixed $r$ and $t_w/t_p$, Watson's lemma permits termwise integration against $e^{-by}$:
\begin{equation}\label{eq:series}
t_{\mathrm{eff}}=\frac{2t_p}{b}\left[1-\frac{2r}{b}+\frac{3+6r^2}{b^2}+O(b^{-3})\right].
\end{equation}
To leading order, therefore,
\begin{equation}\label{eq:lead}
t_{\mathrm{eff}}\simeq\frac{2t_pRT_p^2}{E\,\Delta T}.
\end{equation}
This term comes from the end of the heating branch, because the cooling weight vanishes at $\theta=1$.

\subsection*{Reference state}

Take $T_0=500$~K, $q=35$~kW/cm$^2$, $t_p=100$~$\mu$s and $t_w=1$~ms. The compiled lattice conductivities at $300$~K are $30$~W/(m\,K) for sapphire and $210$~W/(m\,K) for GaN (Toher 2017); the model assumes that they hold at every temperature. We also assume $C=3$~J/(cm$^3$\,K) for both solids, $E=150$~kJ/mol and $A=1 \times 10^{13}$~s$^{-1}$. The results below belong to this model.

Equation~\eqref{eq:temp} gives $\Delta T=416$~K, so $b=8.95$ and $r=0.454$. The equivalent time is $22.4$~$\mu$s from Eq.~\eqref{eq:lead}, $21.3$~$\mu$s from the three terms of Eq.~\eqref{eq:series}, and $21.3$~$\mu$s by numerical integration of Eq.~\eqref{eq:gamma}.

\subsection*{Prediction by reasoning}

With Eq.~\eqref{eq:lead}, the two factors of $\Gamma$ respond as
\begin{align}
d\ln t_{\mathrm{eff}}&=d\ln t_p+(2r-1)\,d\ln\Delta T+2(1-r)\,d\ln T_0-d\ln E,\\
d\ln k(T_p)&=b\,d\ln\Delta T+\frac{b}{r}\left[(1-r)\,d\ln T_0-d\ln E\right].
\end{align}
Each of the six changes below shifts $\ln k(T_p)$ at order $b$, so for large $b$ the rate at the peak sets the sign of its effect on $\Gamma$. Define the slope $S=d\ln\Gamma/d\ln p$ for a parameter $p$. Multiplying $p$ by $f$ multiplies $\Gamma$ by $f^S$ if the slope is held at its reference value.

\emph{Higher flux.} Here $\Delta T\propto q$, so the peak rises and $S=b+2r-1=8.85$. The equivalent time has slope $2r-1=-0.091$, which is small because the reference state lies near its minimum at $\Delta T=T_0$.

\emph{Longer pulse at fixed flux.} Now $\Delta T\propto t_p^{1/2}$. Both the peak rate and the equivalent time increase, and $S=(b+1)/2+r=5.43$.

\emph{Shorter pulse at fixed fluence $qt_p$.} Now $\Delta T\propto t_p^{-1/2}$. The equivalent time shrinks while the peak rises, and $S=(3-b)/2-r=-3.43$. At large $b$, as here, the shorter pulse gives more reaction from the same energy.

\emph{Warmer substrate.} Raising $T_0$ lifts the peak at unchanged $\Delta T$ and lengthens $t_{\mathrm{eff}}$, so $S=(1-r)(2+b/r)=11.8$.

\emph{Higher barrier.} At fixed $A$, a larger $E$ lowers the peak rate and narrows the interval in which the reaction runs: $S=-1-b/r=-20.7$.

\emph{Thick GaN in place of sapphire.} At equal absorbed flux $\Delta T\propto\kappa^{-1/2}$, so the better conductor lowers the peak, and $S=(1-b)/2-r=-4.43$. For $r<1/2$ the equivalent time increases although $\Gamma$ falls.

\subsection*{Calculation}

The table applies each change separately at fixed $t_w$. The superscript $0$ marks the reference state, evaluated by the same method. The time ratio uses Eq.~\eqref{eq:lead}, and $X$ uses the numerical integral.

\begin{center}
\begin{tabular}{lccccccc}
\hline
 & & & & \multicolumn{3}{c}{$\Gamma/\Gamma^0$} & \\
Change & $T_p$ (K) & $b$ & $t_{\mathrm{eff}}/t_{\mathrm{eff}}^0$ & $f^S$ & Eq.~\eqref{eq:lead} & integral & $X$\\
\hline
none & $916$ & $8.95$ & $1$ & $1$ & $1$ & $1$ & $0.451$\\
$q\times 1.1$ & $958$ & $9.00$ & $0.994$ & $2.33$ & $2.34$ & $2.32$ & $0.751$\\
$2t_p$, fixed $q$ & $1089$ & $8.96$ & $2.00$ & $43.0$ & $45.1$ & $44.2$ & $1$\\
$t_p/2$, fixed $qt_p$ & $1089$ & $8.96$ & $0.499$ & $10.8$ & $11.3$ & $11.1$ & $0.999$\\
$T_0\times 1.1$ & $966$ & $8.04$ & $1.11$ & $3.09$ & $3.08$ & $3.11$ & $0.845$\\
$E\times 1.1$ & $916$ & $9.84$ & $0.909$ & $0.139$ & $0.127$ & $0.127$ & $0.0732$\\
GaN substrate & $657$ & $6.57$ & $1.36$ & $1.81 \times 10^{-4}$ & $5.83 \times 10^{-4}$ & $6.66 \times 10^{-4}$ & $3.99 \times 10^{-4}$\\
\hline
\end{tabular}
\end{center}

The integral confirms every predicted sign of the change in $\Gamma$. The ratios from Eq.~\eqref{eq:lead} depart from it by at most $2.1$\,\% for the first five changes, and by $12$\,\% for the GaN substrate, which has the smallest $b$. For that substrate the estimate $f^S$ overstates the drop, because the slope weakens from $-4.43$ to $-3.02$ as the peak falls.

The two changes of pulse length reach the same peak, so their leading-order values of $\Gamma$ differ by a factor of four. Since the sites are exhausted as $1-e^{-\Gamma}$, both nevertheless bring the growth per cycle within one per cent of saturation.